**Nosé-Hoover oscillation frequency: ideal gas, Einstein solid and anharmonic chain**

For \(\dot p=F-\xi p\), \(Q\dot\xi=2K-N_fkT_0\), \(Q=N_fkT_0\tau^2\), an ideal gas rings undamped at \(\omega_0=\sqrt{2N_fkT_0/Q}\) with amplitude correction \(1-a^2/24\), where \(K\) is the kinetic energy, \(N_f\) the number of degrees of freedom and \(a=2|\xi|/\omega_0\) at \(K=N_fkT_0/2\). A slow thermostat gives \(\omega=\omega_0\sqrt{C_K/(C_K+C_U)}\) with \(C_K=N_fk/2\) and \(C_U=d\langle U\rangle/dT\), and a fast one gives \(\omega^2\approx\omega_0^2+2\langle U''\rangle/m\) with \(U''\) the mean diagonal curvature of the potential and \(m\) the mass. The program asserts the linearized characteristic polynomials symbolically, the gas frequency from integrated momenta against a period quadrature and the amplitude correction, and the roots of \(\omega^4-(4\Omega^2+\omega_0^2)\omega^2+2\Omega^2\omega_0^2=0\) against trajectories of an Einstein solid of frequency \(\Omega\). For an 8192-site chain it asserts the slow formula within 1% and the fast formula within 0.2% of the prediction, with \(C_U\) and \(\langle q^2\rangle\) taken from a transfer operator. At 600 K, 100 u and \(\tau=1000\) fs the output shows \(\omega_0=1.4142\times10^{-3}\) fs⁻¹ and trajectory ratios \(\omega/\omega_0\) of 0.7065, 0.8162 and 0.7818 for the harmonic, quartic and mixed chains, against predicted 0.7071, 0.8165 and 0.7819. At \(\tau=5\) fs the mixed chain gives 1.0065 both predicted and measured.

## Numerical check

```python
# Nose-Hoover: dq/dt=p/m, dp/dt=F-xi p, Q dxi/dt=2K-Nf kT, Q=Nf kT tau^2.
# Results under test (w0^2 = 2 Nf kT/Q):
#  ideal gas: w = w0 (1 - a^2/24 + ...), a = 2|xi|/w0 when K = K0 = Nf kT/2
#  slow thermostat: w = w0 sqrt(CK/(CK+CU)), CK = Nf k/2, CU = d<U>/dT
#  Einstein solid (frequency Om): w^4-(4Om^2+w0^2)w^2+2Om^2 w0^2 = 0
#  fast thermostat: w^2 = w0^2 + 2<U''>/m, U'' the diagonal curvature
# Units: eV, angstrom, fs. Frequencies are measured on integrated trajectories.
import numpy as np
import sympy as sp
from scipy import constants as sc
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq

T0, tau = 600.0, 1000.0
kT = sc.k / sc.e * T0
mass = 100 * sc.atomic_mass * 1e10 / sc.e      # eV fs^2 / A^2
hbar_meV = sc.hbar / sc.e * 1e18               # meV fs
rng = np.random.default_rng(1)

# ---------- symbolic linearizations ----------
K, U, W, x, s = sp.symbols('K U W x s')
K0s, Qs, Oms = sp.symbols('K0 Q Om', positive=True)
w02 = 4 * K0s / Qs                             # 2 Nf kT/Q with Nf kT = 2 K0
J = sp.Matrix([-2*x*K, (2*K-2*K0s)/Qs]).jacobian([K, x]).subs({K: K0s, x: 0})
assert sp.simplify((s*sp.eye(2)-J).det() - (s**2+w02)) == 0
J = sp.Matrix([-Oms**2*W-2*x*K, Oms**2*W, 2*K-2*U-x*W, (2*K-2*K0s)/Qs])
J = J.jacobian([K, U, W, x]).subs({K: K0s, U: K0s, W: 0, x: 0})
assert sp.simplify((s*sp.eye(4)-J).det()
                   - (s**4+(4*Oms**2+w02)*s**2+2*Oms**2*w02)) == 0
e = sp.symbols('e', positive=True)
low = sp.series((4+e-sp.sqrt((4+e)**2-8*e))/2, e, 0, 3).removeO()
high = sp.series((1+4*e+sp.sqrt((1+4*e)**2-8*e))/2, e, 0, 3).removeO()
assert sp.simplify(low-(e/2-e**2/16)) == 0
assert sp.simplify(high-(1+2*e+4*e**2)) == 0

def crossing_frequency(t, y):
    i = np.where((y[:-1] > 0) & (y[1:] <= 0))[0]
    assert len(i) >= 4
    tc = t[i] + (t[i+1]-t[i]) * y[i] / (y[i]-y[i+1])
    return 2*np.pi / np.polyfit(np.arange(len(tc)), tc, 1)[0]

# ---------- ideal gas ----------
natom = 108
Nf = 3*natom - 3
K0 = Nf*kT/2
Q = Nf*kT*tau**2
w0 = np.sqrt(2*Nf*kT/Q)
print(f"T0 = {T0:.0f} K, kT = {kT:.6f} eV, tau = {tau:.0f} fs")
print(f"mass = 100 u = {mass:.2f} eV fs^2/A^2")
print(f"gas: N = {natom}, Nf = {Nf}, K0 = {K0:.4f} eV, Q = {Q:.5e} eV fs^2")
print(f"w0 = {w0:.6e} 1/fs, period {2*np.pi/w0:.1f} fs, hbar w0 {hbar_meV*w0:.4f} meV")
p0 = rng.normal(size=(natom, 3))
p0 = (p0 - p0.mean(axis=0)).ravel()
p0 *= np.sqrt(2*mass*K0/(p0 @ p0))

def gas_run(a):
    rhs = lambda t, y: np.append(-y[-1]*y[:-1], (y[:-1] @ y[:-1]/mass-Nf*kT)/Q)
    ev = lambda t, y: y[-1]
    ev.direction = -1
    sol = solve_ivp(rhs, (0, 4.6*2*np.pi/w0), np.append(p0, a*w0/2),
                    method='DOP853', rtol=1e-11, atol=1e-15, events=ev)
    kin = (sol.y[:-1]**2).sum(axis=0)/(2*mass)
    inv = Q*sol.y[-1]**2/2 + kin - K0*np.log(kin/K0)
    assert np.ptp(inv) < 1e-8*K0
    assert np.ptp(sol.y[:-1, -1]/p0) < 1e-8      # one common scale factor
    te = sol.t_events[0]
    kmin = (sol.y_events[0][:, :-1]**2).sum(axis=1)/(2*mass*K0)
    assert np.ptp(kmin) < 1e-7                   # no damping
    return 2*np.pi*(len(te)-1)/(te[-1]-te[0]), kmin[0]

def exact_gas(a):
    g = lambda u: a*a/2 - (np.expm1(u)-u)
    u1, u2 = brentq(g, -5, 0, xtol=1e-15), brentq(g, 0, 5, xtol=1e-15)
    th = (np.arange(64)+0.5)*np.pi/64
    u = (u1+u2)/2 + (u2-u1)/2*np.cos(th)
    period = 2*np.pi*np.mean(np.sqrt((u-u1)*(u2-u)/(2*g(u))))
    return 2*np.pi/period, u1, u2

w, _ = gas_run(1e-3)
assert abs(w/w0-1) < 1e-6
print(f"gas a=0.001: w/w0 trajectory = {w/w0:.7f}")
for a in (0.1, 0.5):
    w, kmin = gas_run(a)
    ratio, u1, u2 = exact_gas(a)
    assert abs(w/w0-ratio) < 1e-6 and abs(kmin-np.exp(u1)) < 1e-6
    assert abs((1-w/w0)/(a*a/24)-1) < (5e-3 if a < 0.2 else 3e-2)
    print(f"gas a={a}: w/w0 trajectory {w/w0:.6f}, quadrature {ratio:.6f}, "
          f"1-a^2/24 {1-a*a/24:.6f}")
    print(f"gas a={a}: Tmin = {T0*np.exp(u1):.1f} K, Tmax = {T0*np.exp(u2):.1f} K")

# ---------- Einstein solid ----------
spring = 4.0
Om = np.sqrt(spring/mass)
print(f"Einstein: spring {spring} eV/A^2, Om = {Om:.6e} 1/fs, "
      f"hbar Om {hbar_meV*Om:.3f} meV")
phase = 2*np.pi*np.arange(Nf)/Nf

def einstein_xi(ta, amp, times, rtol):
    Qe = Nf*kT*ta**2
    y0 = np.concatenate([np.sqrt(2*kT/spring)*np.cos(phase),
                         -np.sqrt(2*kT*mass)*np.sin(phase), [amp*np.sqrt(2)/ta]])
    def rhs(t, y):
        q, p = y[:Nf], y[Nf:-1]
        return np.concatenate([p/mass, -spring*q-y[-1]*p,
                               [(p @ p/mass-Nf*kT)/Qe]])
    atol = np.append(np.full(2*Nf, 1e-12), 1e-15)
    return solve_ivp(rhs, (0, times[-1]), y0, method='DOP853', rtol=rtol,
                     atol=atol, t_eval=times).y[-1]

def einstein_roots(ta):
    b = 2/ta**2
    return np.sqrt(np.sort(np.roots([1, -(4*Om**2+b), 2*Om**2*b]).real))

times = np.arange(0, 30000.0, 10.0)
w = crossing_frequency(times, einstein_xi(tau, 1e-3, times, 1e-9))
wm, wp = einstein_roots(tau)
assert abs(w/wm-1) < 1e-4 and abs(w/(w0/np.sqrt(2))-1) < 1e-3
print(f"Einstein tau=1000 fs: w-/w0 trajectory {w/w0:.5f}, root {wm/w0:.5f}, "
      f"1/sqrt2 {np.sqrt(0.5):.5f}")
print(f"  w- = {wm:.6e} 1/fs, period {2*np.pi/wm:.1f} fs, "
      f"hbar w- {hbar_meV*wm:.4f} meV; w+/Om = {wp/Om:.5f}")
for ta in (100.0, 50.0, 10.0):
    wz = np.sqrt(2)/ta
    step = 1.2/np.sqrt(4*Om**2+wz**2)
    y = einstein_xi(ta, 1e-5, step*np.arange(200), 1e-11)
    y = y/np.abs(y).max()
    # two-frequency linear prediction
    c = np.linalg.lstsq(np.column_stack([y[3:-1]+y[1:-3], y[2:-2]]),
                        y[4:]+y[:-4], rcond=None)[0]
    found = np.sort(np.arccos(np.roots([1, -c[0], -2-c[1]]).real/2)/step)
    roots = einstein_roots(ta)
    assert np.max(np.abs(found/roots-1)) < 1e-3
    print(f"Einstein tau={ta:.0f} fs: w0/Om {wz/Om:.4f}; w-/w0 traj {found[0]/wz:.4f} "
          f"root {roots[0]/wz:.4f}; w+/w0 traj {found[1]/wz:.4f} root {roots[1]/wz:.4f}")

# ---------- chain U = sum A q^2/2 + B q^4/4 + kap (dq)^2/2 ----------
grid = np.linspace(-1.5, 1.5, 301)

def transfer(beta, A, kap, B):
    v = A*grid**2/2 + B*grid**4/4
    mat = np.exp(-beta*(v[:, None]/2+v[None, :]/2
                        + kap*(grid[:, None]-grid[None, :])**2/2))
    val, vec = np.linalg.eigh(mat*(grid[1]-grid[0]))
    return np.log(val[-1]), vec[:, -1]**2 @ grid**2

def thermo(A, kap, B):
    beta, h = 1/kT, 1e-3/kT
    lm, lp = transfer(beta-h, A, kap, B)[0], transfer(beta+h, A, kap, B)[0]
    l0, q2 = transfer(beta, A, kap, B)
    return beta**2*(lp-2*l0+lm)/h**2, -(lp-lm)/(2*h), q2   # CU/k, <U>, <q^2> per site

assert abs(thermo(1.0, 0.5, 0.0)[0]-0.5) < 1e-5
assert abs(thermo(0.0, 0.0, 100.0)[0]-0.25) < 1e-5
site = lambda q: q*q/2 + 25*q**4
mom = [quad(lambda q: site(q)**n*np.exp(-site(q)/kT), -1, 1, points=[0],
            epsabs=1e-14, epsrel=1e-11)[0] for n in range(3)]
assert abs((mom[2]/mom[0]-(mom[1]/mom[0])**2)/kT**2 - thermo(1.0, 0.0, 100.0)[0]) < 1e-5

nsite = 8192
def force(q, A, kap, B):
    return -(A+2*kap+B*q*q)*q + kap*(np.roll(q, 1)+np.roll(q, -1))

def potential(q, A, kap, B):
    return np.sum(A*q**2/2 + B*q**4/4 + kap*(np.roll(q, 1)-q)**2/2)

def equilibrate(par, dt=4.0, gamma=0.005, nstep=1500):
    q, p = np.zeros(nsite), np.sqrt(mass*kT)*rng.normal(size=nsite)
    c1 = np.exp(-gamma*dt)
    c2 = np.sqrt((1-c1*c1)*mass*kT)
    f = force(q, *par)
    for _ in range(nstep):
        p += dt/2*f
        q += dt/(2*mass)*p
        p = c1*p + c2*rng.normal(size=nsite)
        q += dt/(2*mass)*p
        f = force(q, *par)
        p += dt/2*f
    return q, p

def nose_hoover(q, p, par, ta, dt, nstep):
    q, p = q.copy(), p.copy()
    Qc, xi, eta = nsite*kT*ta**2, 0.04*np.sqrt(2)/ta, 0.0
    f = force(q, *par)
    twoK = p @ p/mass
    rec, energy, conserved = np.empty(nstep), [], []
    for n in range(nstep):
        xi += dt/2*(twoK-nsite*kT)/Qc
        scale = np.exp(-xi*dt/2)
        p *= scale
        p += dt/2*f
        q += dt/mass*p
        f = force(q, *par)
        p += dt/2*f
        p *= scale
        eta += xi*dt
        twoK = p @ p/mass
        xi += dt/2*(twoK-nsite*kT)/Qc
        rec[n] = xi
        if n % 47 == 0:
            energy.append(twoK/2+potential(q, *par))
            conserved.append(energy[-1]+Qc*xi*xi/2+nsite*kT*eta)
    assert np.ptp(conserved) < 1e-3*nsite*kT < 0.05*np.ptp(energy)
    return crossing_frequency(dt*np.arange(1, nstep+1), rec)

print(f"chain: {nsite} sites, initial xi = 0.04 w0, slow run dt 4 fs, 10000 steps")
for name, par in (("harmonic", (1.0, 0.5, 0.0)), ("quartic", (0.0, 0.0, 100.0)),
                  ("mixed", (1.0, 0.5, 100.0))):
    cu, umean, q2 = thermo(*par)
    q, p = equilibrate(par)
    assert abs(potential(q, *par)/nsite-umean) < 0.03*kT   # about 4 sigma
    pred = w0*np.sqrt(0.5/(0.5+cu))
    w = nose_hoover(q, p, par, tau, 4.0, 10000)
    assert abs(w/pred-1) < 1e-2
    print(f"{name}: A {par[0]} eV/A^2, kap {par[1]} eV/A^2, B {par[2]} eV/A^4")
    print(f"  CU/k per site {cu:.5f}, CK/C {0.5/(0.5+cu):.5f}, "
          f"<U> {umean:.6f} eV, <q^2> {q2:.6f} A^2")
    print(f"  w/w0 predicted {pred/w0:.4f}, trajectory {w/w0:.4f}")
    print(f"  predicted w {pred:.5e} 1/fs, period {2*np.pi/pred:.0f} fs, "
          f"hbar w {hbar_meV*pred:.4f} meV")
# the mixed chain must be told apart from both power-law values
assert min(abs(w/w0-np.sqrt(0.5)), abs(w/w0-np.sqrt(2/3))) > 0.02

tau_fast = 5.0
w0_fast = np.sqrt(2)/tau_fast
curvature = par[0] + 2*par[1] + 3*par[2]*q2
pred_fast = np.sqrt(w0_fast**2 + 2*curvature/mass)
w_fast = nose_hoover(q, p, par, tau_fast, 0.2, 4500)
assert abs(w_fast/pred_fast-1) < 2e-3 and w_fast > w0_fast*1.002
print(f"mixed fast: tau {tau_fast} fs, dt 0.2 fs, w0 {w0_fast:.5f} 1/fs")
print(f"  <U''> {curvature:.4f} eV/A^2, 2<U''>/m {2*curvature/mass:.4e} 1/fs^2")
print(f"  w/w0 predicted {pred_fast/w0_fast:.4f}, trajectory {w_fast/w0_fast:.4f}")
print("done: every assertion held")
```

Output:

```
T0 = 600 K, kT = 0.051704 eV, tau = 1000 fs
mass = 100 u = 10364.27 eV fs^2/A^2
gas: N = 108, Nf = 321, K0 = 8.2985 eV, Q = 1.65970e+07 eV fs^2
w0 = 1.414214e-03 1/fs, period 4442.9 fs, hbar w0 0.9309 meV
gas a=0.001: w/w0 trajectory = 1.0000000
gas a=0.1: w/w0 trajectory 0.999583, quadrature 0.999583, 1-a^2/24 0.999583
gas a=0.1: Tmin = 542.0 K, Tmax = 662.0 K
gas a=0.5: w/w0 trajectory 0.989665, quadrature 0.989665, 1-a^2/24 0.989583
gas a=0.5: Tmin = 347.8 K, Tmax = 951.9 K
Einstein: spring 4.0 eV/A^2, Om = 1.964539e-02 1/fs, hbar Om 12.931 meV
Einstein tau=1000 fs: w-/w0 trajectory 0.70688, root 0.70688, 1/sqrt2 0.70711
  w- = 9.996761e-04 1/fs, period 6285.2 fs, hbar w- 0.6580 meV; w+/Om = 2.00065
Einstein tau=100 fs: w0/Om 0.7199; w-/w0 traj 0.6839 root 0.6839; w+/w0 traj 2.8725 root 2.8725
Einstein tau=50 fs: w0/Om 1.4397; w-/w0 traj 0.6149 root 0.6149; w+/w0 traj 1.5974 root 1.5974
Einstein tau=10 fs: w0/Om 7.1987; w-/w0 traj 0.1926 root 0.1926; w+/w0 traj 1.0198 root 1.0198
chain: 8192 sites, initial xi = 0.04 w0, slow run dt 4 fs, 10000 steps
harmonic: A 1.0 eV/A^2, kap 0.5 eV/A^2, B 0.0 eV/A^4
  CU/k per site 0.50000, CK/C 0.50000, <U> 0.025852 eV, <q^2> 0.029851 A^2
  w/w0 predicted 0.7071, trajectory 0.7065
  predicted w 1.00000e-03 1/fs, period 6283 fs, hbar w 0.6582 meV
quartic: A 0.0 eV/A^2, kap 0.0 eV/A^2, B 100.0 eV/A^4
  CU/k per site 0.25000, CK/C 0.66667, <U> 0.012926 eV, <q^2> 0.015371 A^2
  w/w0 predicted 0.8165, trajectory 0.8162
  predicted w 1.15470e-03 1/fs, period 5441 fs, hbar w 0.7600 meV
mixed: A 1.0 eV/A^2, kap 0.5 eV/A^2, B 100.0 eV/A^4
  CU/k per site 0.31783, CK/C 0.61137, <U> 0.018255 eV, <q^2> 0.011265 A^2
  w/w0 predicted 0.7819, trajectory 0.7818
  predicted w 1.10578e-03 1/fs, period 5682 fs, hbar w 0.7278 meV
mixed fast: tau 5.0 fs, dt 0.2 fs, w0 0.28284 1/fs
  <U''> 5.3794 eV/A^2, 2<U''>/m 1.0381e-03 1/fs^2
  w/w0 predicted 1.0065, trajectory 1.0065
done: every assertion held
```
